# Froissart Doublets in Padé Continuation: Noise, Residues and a Threshold

A function with two poles is sampled at eight points, and noise of size \(10^{-6}\,E_h^{-1}\) is added. The Padé interpolant of these data has four poles. Two have residues 0.600 and 0.400, as they should. The other two, at \(-0.288+2.292i\) and \(-0.282+4.125i\) Hartree, have residues of magnitude \(4.9\times10^{-7}\) and \(4.2\times10^{-7}\). Near each of them is a point where the interpolant equals minus the correct function, although the root-mean-square noise is only one to five parts in a million of \(|G|\) at the samples.

These notes explain the extra poles, separate their contribution to the error from that of the true poles, and compare the two.

## The interpolation problem

Hartree atomic units are used. The exact function is

\[
G(z)=\sum_{j=1}^{2}\frac{a_j}{z-E_j}=\frac{P(z)}{Q(z)},\qquad Q(z)=(z-E_1)(z-E_2),
\]

with real, distinct \(E_j\) and nonzero \(a_j\), so \(P\) and \(Q\) have no common root. In the example \(a=(0.6,\,0.4)\) and \(E=(-0.5,\,0.8)\,E_h\). The samples lie at the Matsubara points \(z_n=i(2n+1)\pi/\beta\), \(n=0,\dots,2M-1\), with \(\beta=10\,E_h^{-1}\) and \(M=4\). The data are

\[
f_n=G(z_n)+\varepsilon\eta_n ,
\]

where the \(\eta_n\) are independent complex Gaussian numbers of unit mean square. Thus \(\varepsilon\) carries the unit of \(G\), inverse energy, while residues are dimensionless.

The interpolant is \(R=A/B\), with \(\deg A\le M-1\) and \(B\) monic of degree \(M\). Its coefficients follow from the linear conditions \(A(z_n)-f_nB(z_n)=0\). The usual continued fraction gives the same function: if \(A/B\) and \(\tilde A/\tilde B\) both interpolate the data, \(A\tilde B-\tilde AB\) has degree at most \(2M-1\) and \(2M\) zeros, so it vanishes.

## What exact data leave open

Set \(\varepsilon=0\) and multiply the conditions by \(Q(z_n)\):

\[
Q(z_n)A(z_n)-P(z_n)B(z_n)=0 .
\]

The polynomial \(QA-PB\) has degree at most \(M+1\) but \(2M\) zeros. For \(M>1\) it is therefore zero everywhere, and \(QA=PB\). Since \(P\) and \(Q\) share no root, \(Q\) divides \(B\):

\[
B=QS,\qquad A=PS,\qquad \deg S\le M-2 .
\]

Any such \(S\) will do, because it cancels in \(A/B\). Without the normalization of \(B\), the solution space has dimension \(M-1\), which is 3 here. With the noisy data the program finds dimension 1. The noise has selected one \(S\), and the cancellation is no longer perfect.

## How noise selects the common factor

For noisy data define a polynomial \(T\) by \(QA-PB=\varepsilon T\), with \(\deg T\le M+1\). At a sample, \(A=f_nB\) and \(P=GQ\), so

\[
\varepsilon T(z_n)=Q(z_n)\,[f_n-G(z_n)]\,B(z_n)=\varepsilon\eta_n Q(z_n)B(z_n).
\]

Divide \(B\) by \(Q\), writing \(B=QS+\rho\) with \(\deg\rho\le1\); \(S\) is monic of degree \(M-2\). At \(z=E_j\) the definition of \(T\) reads \(-P(E_j)\rho(E_j)=\varepsilon T(E_j)\). Since \(P(E_j)=a_jQ'(E_j)\),

\[
\rho(E_j)=-\frac{\varepsilon T(E_j)}{a_jQ'(E_j)} .
\]

Two values fix a polynomial of degree one, so \(\rho\) is \(\varepsilon\) times a linear function of \(T\). The sample conditions become

\[
T(z_n)=\eta_nQ(z_n)^2S(z_n)+\eta_nQ(z_n)\rho(z_n),
\]

where the last term is of order \(\varepsilon\). The unknowns are \(M+2\) coefficients of \(T\) and \(M-2\) of \(S\), together \(2M\), as many as the conditions. Assume that this linear system is nonsingular at \(\varepsilon=0\), which is the generic case. Then \(T=T_0+O(\varepsilon)\) and \(S=S_0+O(\varepsilon)\), with

\[
T_0(z_n)=\eta_nQ(z_n)^2S_0(z_n).
\]

So \(T_0/S_0\) interpolates the noise pattern weighted by \(Q^2\). The size \(\varepsilon\) does not appear: the pattern of the noise decides where the extra poles go, and its strength does not, to leading order.

The continuation error follows by subtracting fractions:

\[
R-G=\frac{AQ-PB}{BQ}=\frac{\varepsilon T}{QB}
=\frac{\varepsilon T_0}{Q^2S_0}+O(\varepsilon^2),
\]

where the last form holds at fixed \(z\) away from all poles. I assume from here on that \(S_0\) has simple roots \(s_k\), different from \(E_j\), and that \(T_0(s_k)\neq0\).

The numerator has degree at most \(M+1\) and the denominator degree \(M+2\), so the partial fractions contain no polynomial:

\[
R-G\simeq\sum_k\frac{r_k}{z-s_k}
+\sum_{j}\left[\frac{a_j\delta_j}{(z-E_j)^2}+\frac{\Delta a_j}{z-E_j}\right].
\]

The first sum comes from the extra poles. The second is the first-order change of \(a_j/(z-E_j)\) when the pole moves by \(\delta_j\) and its weight changes by \(\Delta a_j\).

## First contribution: the doublets

Near \(s_k\), \(S_0(z)\simeq S_0'(s_k)(z-s_k)\). The coefficient of \(1/(z-s_k)\) is therefore

\[
r_k=\varepsilon\,\frac{T_0(s_k)}{Q(s_k)^2S_0'(s_k)} .
\]

The residue is the noise times an energy that depends on the pattern. Here the energies are 0.487 and 0.422 \(E_h\), giving

\[
|r_1|=0.487\,E_h\times10^{-6}\,E_h^{-1}=4.87\times10^{-7},
\]

the value found from the full interpolant. The relative deviation from this formula is \(6.5\times10^{-6}\) at \(\varepsilon=10^{-6}\,E_h^{-1}\), and it falls in proportion to \(\varepsilon\).

"Of the order of the noise" needs care, since the energy factor varies. Over 80 noise patterns at this noise size its median is 0.44 \(E_h\) and its 90th percentile 2.6 \(E_h\).

Each extra pole has a zero beside it. Close to \(s\), if \(G(s)\ne0\),

\[
R(z)\simeq G(s)+\frac{r}{z-s},\qquad R=0\ \text{at}\ z-s=-\frac{r}{G(s)} .
\]

This pole-zero pair is a Froissart doublet. The separations are \(1.2\times10^{-6}\) and \(1.8\times10^{-6}\,E_h\). Halfway between pole and zero, \(z-s=-r/(2G)\), and

\[
R\simeq G+r\left(-\frac{2G}{r}\right)=G-2G=-G .
\]

This explains the reversed sign. Weaker noise does not reduce the error at the midpoint; it shrinks the region where the error is large. The doublet term falls to one percent of \(|G|\) at a distance \(100\,|r/G|\), about \(1.2\times10^{-4}\,E_h\) for the first doublet.

All doublets of the 80 patterns lie in the upper half-plane, where the exact \(G\) has no poles.

## Second contribution: the true poles

The pole near \(E_j\) satisfies \(B(E_j+\delta_j)=0\). To first order this is \(Q'(E_j)S_0(E_j)\,\delta_j+\rho(E_j)=0\), and inserting \(\rho(E_j)\) gives

\[
\delta_j=\frac{\varepsilon T_0(E_j)}{a_jQ'(E_j)^2S_0(E_j)} .
\]

In the example \(|\delta_j|/\varepsilon\) is 14.7 \(E_h^2\) for the pole at \(-0.5\,E_h\) and 39.7 \(E_h^2\) for the one at \(0.8\,E_h\).

How can such shifts fit data with an error near \(10^{-6}\,E_h^{-1}\)? Evaluate the bracket of the error formula at the first sample, \(z_0=0.314i\,E_h\), using the computed poles and residues of the interpolant. In units of \(10^{-6}\,E_h^{-1}\), with the shift term first and the weight term second:

- pole at \(0.8\,E_h\): \((-14+16i)+(25+5i)=11+21i\);
- pole at \(-0.5\,E_h\): \((-25+6i)+(14-26i)=-11-20i\).

Each pole alone misses the data by more than twenty times the noise, but the two errors cancel to about the noise level. The samples hardly resist this combined change. Close to either true pole, the error of that pole dominates and the cancellation is lost.

## Weighing the two

Take \(z=0.8+0.1i\,E_h\), just above the second pole, where \(z-E_2=0.1i\,E_h\). The computed pole and residue give \(\delta_2=(0.1+4.0i)\times10^{-5}\,E_h\) and \(\Delta a_2=(-2.2+0.4i)\times10^{-5}\). In units of \(E_h^{-1}\):

- shift: \(0.4\,\delta_2/(0.1i)^2\simeq(-0.04-1.6i)\times10^{-3}\);
- weight: \(\Delta a_2/(0.1i)\simeq(0.04+0.22i)\times10^{-3}\);
- pole at \(-0.5\,E_h\), with \(\delta_1=(-0.9-1.1i)\times10^{-5}\,E_h\), \(\Delta a_1=(1.5-0.9i)\times10^{-5}\) and \(z-E_1=1.3+0.1i\,E_h\): shift and weight together \(\simeq(0.007-0.011i)\times10^{-3}\);
- doublets, at distances 2.4 and 4.2 \(E_h\): at most \(4.9\times10^{-7}/2.4+4.2\times10^{-7}/4.2\simeq3\times10^{-7}\).

Shift and weight errors add to about \(1.4\times10^{-3}\) in magnitude. To the two figures available, this agrees with \(1.38\times10^{-3}\), the largest error found on the line \(\operatorname{Im}z=0.1\,E_h\), \(|\operatorname{Re}z|\le1.5\,E_h\), where \(|G|\) reaches 6.0 \(E_h^{-1}\). The doublets contribute several thousand times less.

## Removal by a threshold

Since \(\deg A<\deg B\) and the poles \(p\) of \(R\) are simple,

\[
R(z)=\sum_p\frac{r_p}{z-p},\qquad r_p=\frac{A(p)}{B'(p)} .
\]

Keep the terms with \(|r_p|>\tau\). With \(\tau=0.01\), far above the doublet residues and far below the true weights, two poles remain, at \(-0.50001\) and \(0.80000\,E_h\) (\(-13.606\) and \(21.769\) eV, real parts). At the doublet midpoints the ratio \(R/G\) changes from \(-1\) to \(+1\), within a few parts in \(10^6\).

Over 61 equally spaced points of the line near the real axis, the largest error changes from \(1.3828\times10^{-3}\) to \(1.3825\times10^{-3}\,E_h^{-1}\). The threshold removes false structure; it does not repair the true poles. The kept pole near \(0.8\,E_h\) even lies \(4.0\times10^{-5}\,E_h\) above the real axis. On the axis itself its term gives \(-\operatorname{Im}R/\pi\) a negative peak, so the cleaned function is still not causal. Discarding every pole in the upper half-plane would have discarded this true one.

## Where the separation fails

**Strong noise.** Call a continuation successful if two poles are kept and each true energy has one within 0.05 \(E_h\). The success rate over 80 patterns is 100% at \(\varepsilon=10^{-6}\,E_h^{-1}\), 97.5% at \(10^{-4}\), and about 1% at \(10^{-2}\). At \(10^{-2}\) the linear formula, used beyond its safe range with the factors above, predicts shifts of 0.15 and 0.4 \(E_h\). The median of the two smallest residues, \(4.5\times10^{-3}\), is below \(\tau\), but the 90th-percentile factor of 2.6 \(E_h\) would give 0.026, above \(\tau\). Displacement is the main cause. In 57 of the 79 failures two poles are kept but a true energy has none within 0.05 \(E_h\). In the other 22 more than two poles are kept and a true energy is missed as well. No pattern fails because of a kept doublet alone.

**Weak true poles.** Give the pole at \(0.8\,E_h\) a weight of \(10^{-7}\) and the other pole the weight \(1-10^{-7}\). Its signal at the nearest sample is \(10^{-7}/0.86\simeq1.2\times10^{-7}\,E_h^{-1}\), well below noise of \(10^{-6}\,E_h^{-1}\). In none of the 80 patterns does the interpolant have a pole within 0.1 \(E_h\) of it. No threshold can recover it from these interpolants.

**No added noise.** Rounding exact data to double precision, with the interpolation itself solved in 50-digit arithmetic, is enough to produce doublets, with residues up to \(8\times10^{-18}\).

**No excess degree.** For \(M=2\), \(S\) is a constant and there are no doublets. The first four noisy samples then give two poles, the weaker with residue 0.39996. The weight error remains.

When the true weights are unknown, a second, independent noise sample helps to place \(\tau\). In the example the true poles move by at most \(7\times10^{-5}\,E_h\) between two samples, while each doublet pole is at least 0.40 \(E_h\) from every pole of the second interpolant. The numerical check tests the residue and shift formulas against the full interpolant.

## Numbers as computed

```
beta: 10.0 1/Eh; samples: 8; M: 4
first, last frequency: 0.314159, 4.712389 Eh
exact pole: -0.500 Eh, weight 0.600
exact pole: +0.800 Eh, weight 0.400
noise size: 1.0e-06 1/Eh; threshold: 0.010
solution-space dimension, exact data: 3
solution-space dimension, noisy data: 1
kept pole: -0.500009 -0.000011i Eh, |residue| 6.000152e-01
kept pole: +0.800001 +0.000040i Eh, |residue| 3.999784e-01
dropped pole: -0.287798 +2.292018i Eh, |residue| 4.870924e-07
dropped pole: -0.282137 +4.125005i Eh, |residue| 4.219140e-07
kept energy: -13.6059 eV; residue +0.600015 -0.000009i
kept energy: +21.7691 eV; residue +0.399978 +0.000004i
doublet 1: pole-zero distance 1.2047e-06 Eh, |r/G| 1.2047e-06 Eh
  midpoint R/G before removal: -1.000000 -0.000002i
  midpoint R/G after removal: +1.000000 +0.000001i
doublet 2: pole-zero distance 1.7853e-06 Eh, |r/G| 1.7853e-06 Eh
  midpoint R/G before removal: -0.999996 +0.000001i
  midpoint R/G after removal: +0.999998 -0.000000i
theory: s = -0.287798 +2.292020i Eh, |r|/noise 0.48709 Eh
theory: s = -0.282136 +4.125005i Eh, |r|/noise 0.42191 Eh
noise 1e-06 1/Eh: residue deviation from theory 6.548e-06
noise 1e-08 1/Eh: residue deviation from theory 6.548e-08
noise 1e-10 1/Eh: residue deviation from theory 6.548e-10
shift/noise of pole -0.5 Eh: 14.7138 Eh^2
shift/noise of pole +0.8 Eh: 39.6829 Eh^2
line: real part -1.5 to 1.5 Eh, imaginary part 0.1 Eh
largest |G| on line: 6.0313 1/Eh
largest error before removal: 1.3828e-03 1/Eh
largest error after removal: 1.3825e-03 1/Eh
control M=2, smallest |residue|: 0.399962
rounded data, largest doublet |residue|: 8.24e-18
second draw: largest true-pole move 6.765e-05 Eh
second draw: smallest doublet move 4.037e-01 Eh
ensemble draws: 80; success = two kept poles within 0.05 Eh
noise 1e-02 1/Eh: success 0.013, median |r|/noise 0.4454 Eh
noise 1e-04 1/Eh: success 0.975, median |r|/noise 0.4390 Eh
noise 1e-06 1/Eh: success 1.000, median |r|/noise 0.4391 Eh
  90th percentile |r|/noise: 2.575 Eh
  doublets in upper half-plane: 1.000
noise 1e-08 1/Eh: success 1.000, median |r|/noise 0.4391 Eh
weak pole weight: 1.0e-07; noise: 1.0e-06 1/Eh
fraction with a pole within 0.1 Eh of it: 0.000
```
